# Hermiticity and phonon gauge of electron-phonon matrix elements: a numerical check

```python
# Symmetries of g_mn,nu(k,q) = <psi_m,k+q| Delta_q,nu |psi_n,k>, where
# Delta_q,nu = sum_{p,s,al} sqrt(hbar/(2 M_s w)) e_{s al,nu}(q) exp(iqR_p) dH/du_{p s al}.
# Hermiticity: g_nu(k,q)^dagger = sum g_nu'(k+q,-q) W_nu'nu, with e_nu(q)* = sum e_nu'(-q) W.
# Time reversal T = U*conj (U=1 or -i sigma_y), T psi_nk = sum psi_n',-k B_n'n(k):
#   g(-k,-q) = B(k+q) g(k,q)* B(k)^dagger (W=1),  B(-k) = (T^2) B(k)^T,
#   g(-k-q,q) = B(k) g(k,q)^T B(k+q)^dagger,  M = B(k)^dagger g(k,-2k) = (T^2) M^T.
# Model: zigzag chain, atoms A,B, spin 1/2, N cells; k,q = 2 pi j/(N a), j integer mod N.
# Road A: finite differences of the supercell H. Road B: analytic Bloch vertex.
# Units eV, Angstrom, amu; g in meV.
import numpy as np
from scipy import constants as C

rng = np.random.default_rng(7)
N, a = 10, 3.0
tau = np.array([[0.0, 0, 0], [1.2, 1.0, 0]])
t0, beta, d0, Kpin, ratioT = 1.0, 1.0, 1.8, 1.0, 0.2
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I2, E3 = np.eye(2), np.eye(3)
UK, UT = np.eye(4), np.kron(I2, -1j * sig[1])
springs = [((0, 0), (0, 1), 10.0), ((0, 1), (1, 0), 6.0), ((0, 0), (1, 0), 2.0), ((0, 1), (1, 1), 2.0)]
fw = [((0, 0), (0, 1), None), ((0, 1), (1, 0), None), ((0, 0), (1, 0), (0, 1)), ((0, 1), (1, 1), (1, 0))]
hops = fw + [(i, j, l) for j, i, l in fw]   # (from, to, via), site = (cell, atom)
W0 = np.sqrt(C.e / (C.angstrom**2 * C.atomic_mass))
TOL = 1e-5   # meV; central-difference error at step 1e-4 A lies well below this
ph = lambda x: np.exp(2j * np.pi * x / N)
dot = lambda v: v[0] * sig[0] + v[1] * sig[1] + v[2] * sig[2]
dag = lambda x: np.conj(np.swapaxes(x, -1, -2))
tr = lambda x: np.swapaxes(x, -1, -2)
err = lambda x: float(np.abs(x).max())
r0 = lambda s: s[0] * a * E3[0] + tau[s[1]]
embed = [np.kron(ph(j * np.arange(N))[:, None] / np.sqrt(N), np.eye(4)) for j in range(N)]
pairs = [(k, q) for k in range(N) for q in range(N)]

def spring(s1, s2, K):
    d = r0(s2) - r0(s1); P = np.outer(d, d) / (d @ d)
    return K * (P + ratioT * (E3 - P))

def scramble(val, vec):   # random unitary inside each degenerate block
    vec = vec.astype(complex); i = 0
    while i < len(val):
        n = int(np.sum(abs(val - val[i]) < 1e-8))
        Q = np.linalg.qr(rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n)))[0]
        vec[:, i:i + n] = vec[:, i:i + n] @ Q * np.exp(2j * np.pi * rng.random()); i += n
    return vec

def fixphase(v):   # largest component of each column real and positive
    z = v[np.abs(v).argmax(0), np.arange(v.shape[1])]
    return v * (abs(z) / z)

class Model:
    def __init__(s, delta, lamR, lamI, m, mass):
        s.delta, s.lamR, s.lamI, s.m = delta, lamR, lamI, np.array(m)
        s.rm = np.sqrt(np.repeat(mass, 3))
        s.Hk = [s.bloch(k) for k in range(N)]; s.D = [s.dyn(q) for q in range(N)]
        el = [np.linalg.eigh(h) for h in s.Hk]; pn = [np.linalg.eigh(d) for d in s.D]
        s.E = [x[0] for x in el]; s.c0 = [x[1] for x in el]; s.c = [scramble(*x) for x in el]
        s.w2 = [x[0] for x in pn]; s.e = [scramble(*x) for x in pn]
        s.hw = [1e3 * C.hbar * W0 * np.sqrt(x) / C.e for x in s.w2]
        s.l = [np.sqrt(C.hbar / (2 * C.atomic_mass * W0 * np.sqrt(x))) / C.angstrom for x in s.w2]
        s.ef = [None] * N   # gauge e(-q) = e(q)*
        for q in range(1, N // 2):
            s.ef[q] = fixphase(pn[q][1]); s.ef[-q] = s.ef[q].conj()
        for q in (0, N // 2):
            assert err(s.D[q].imag) < 1e-12
            s.ef[q] = fixphase(np.linalg.eigh(s.D[q].real)[1])
        h, dH = 1e-4, np.zeros((N, 6, 4 * N, 4 * N), complex)
        for p in range(N):
            for x in range(6):
                u = np.zeros((N, 6)); u[p, x] = h
                dH[p, x] = (s.supercell(u) - s.supercell(-u)) / (2 * h)
        s.Dq = [np.einsum('p,pxab->xab', ph(q * np.arange(N)), dH) for q in range(N)]
        s.V = {'A': {(k, q): dag(embed[(k + q) % N]) @ s.Dq[q] @ embed[k] for k, q in pairs},
               'B': {kq: np.zeros((6, 4, 4), complex) for kq in pairs}}
        for j, i, l in hops:
            for site, G in s.grad(j, i, l):
                for k, q in pairs:
                    s.V['B'][k, q][3 * site[1]:3 * site[1] + 3, 2 * i[1]:2 * i[1] + 2, 2 * j[1]:2 * j[1] + 2] \
                        += G * ph(q * site[0] + k * j[0] - (k + q) * i[0])
    def hop(s, rj, ri, rl):
        if rl is not None:
            return 1j * s.lamI * dot(np.cross(rl - rj, ri - rl)) / d0**2
        d = ri - rj; r = np.sqrt(d @ d)
        return np.exp(-beta * (r - d0)) * (-t0 * I2 - dot(s.m) + 1j * s.lamR * (sig[0] * d[1] - sig[1] * d[0]) / r)
    def grad(s, j, i, l):   # analytic derivatives of one hopping matrix
        if l is not None:
            d, dp, f = r0(l) - r0(j), r0(i) - r0(l), 1j * s.lamI / d0**2
            gi = np.array([f * dot(np.cross(d, x)) for x in E3])
            gj = np.array([-f * dot(np.cross(x, dp)) for x in E3])
            return [(i, gi), (j, gj), (l, -gi - gj)]
        d = r0(i) - r0(j); r = np.sqrt(d @ d); T = s.hop(r0(j), r0(i), None)
        f, R = 1j * s.lamR * np.exp(-beta * (r - d0)), sig[0] * d[1] - sig[1] * d[0]
        dR = [-sig[1], sig[0], 0 * I2]
        G = np.array([-beta * d[x] / r * T + f * (dR[x] / r - R * d[x] / r**3) for x in range(3)])
        return [(i, G), (j, -G)]
    def supercell(s, u):
        u = u.reshape(N, 2, 3)
        H = np.kron(np.eye(N), np.diag([1, 1, -1, -1.0]) * s.delta).astype(complex)
        for p in range(N):
            pos = lambda z: None if z is None else r0(z) + u[(z[0] + p) % N, z[1]]
            for j, i, l in hops:
                x, y = 4 * ((i[0] + p) % N) + 2 * i[1], 4 * ((j[0] + p) % N) + 2 * j[1]
                H[x:x + 2, y:y + 2] += s.hop(pos(j), pos(i), pos(l))
        return H
    def bloch(s, k):
        H = np.diag([1, 1, -1, -1.0]).astype(complex) * s.delta
        for j, i, l in hops:
            H[2 * i[1]:2 * i[1] + 2, 2 * j[1]:2 * j[1] + 2] += \
                s.hop(r0(j), r0(i), None if l is None else r0(l)) * ph(k * (j[0] - i[0]))
        return H
    def dyn(s, q):
        D = Kpin * np.eye(6, dtype=complex)
        for s1, s2, K in springs:
            F, x, y = spring(s1, s2, K), slice(3 * s1[1], 3 * s1[1] + 3), slice(3 * s2[1], 3 * s2[1] + 3)
            D[x, x] += F; D[y, y] += F
            D[x, y] -= F * ph(q * (s2[0] - s1[0])); D[y, x] -= F * ph(q * (s1[0] - s2[0]))
        return D / np.outer(s.rm, s.rm)
    def g(s, road, c, e, k, q):
        k, q = k % N, q % N
        v = np.einsum('xn,xab->nab', e[q] / s.rm[:, None] * s.l[q], s.V[road][k, q])
        return 1e3 * dag(c[(k + q) % N]) @ v @ c[k]
    def frozen(s, q, nu, eta):   # real displacement, dH = eta (Delta_q + Delta_q^dagger)
        amp = (s.ef[q % N] / s.rm[:, None] * s.l[q % N])[:, nu]
        return s.supercell(2 * eta * np.real(ph(q * np.arange(N))[:, None] * amp))

def force(u):   # real-space spring forces
    u = u.reshape(N, 2, 3); F = -Kpin * u
    for p in range(N):
        for s1, s2, K in springs:
            x, y = ((s1[0] + p) % N, s1[1]), ((s2[0] + p) % N, s2[1])
            f = spring(s1, s2, K) @ (u[y] - u[x]); F[x] += f; F[y] -= f
    return F

def sewB(X, Y, U, k):   # only equal-energy blocks are kept
    k = k % N
    return (dag(Y.c[-k]) @ U @ X.c[k].conj()) * (abs(Y.E[-k][:, None] - X.E[k]) < 1e-8)
def sewW(X, Y, q):
    return (dag(Y.e[-q]) @ X.e[q].conj()) * (abs(Y.w2[-q][:, None] - X.w2[q]) < 1e-8)
def tr_error(X, Y, U):
    uni = max(err(dag(sewB(X, Y, U, k)) @ sewB(X, Y, U, k) - np.eye(4)) for k in range(N))
    rel = max(err(X.g('A', X.c, X.e, k, q).conj() - np.einsum('pab,pn->nab', dag(sewB(X, Y, U, k + q))
              @ Y.g('B', Y.c, Y.e, -k, -q) @ sewB(X, Y, U, k), sewW(X, Y, q))) for k, q in pairs)
    return uni, rel

par = dict(delta=0.5, lamR=0.3, lamI=0.1, mass=[30.0, 60.0]); my = 0.2
soc, mag, rev = Model(m=[0, 0, 0], **par), Model(m=[0, my, 0], **par), Model(m=[0, -my, 0], **par)
nos = Model(0.5, 0.0, 0.0, [0, 0, 0], [30.0, 60.0]); cen = Model(0.0, 0.0, 0.1, [0, 0, 0], [30.0, 30.0])

worst = dict(road=0.0, herm=0.0, tr=0.0); naive = 0.0
for X in (nos, soc, cen, mag):
    H0 = X.supercell(np.zeros((N, 6)))
    for j in range(N):
        psi = embed[j] @ X.c[j]; assert err(H0 @ psi - psi * X.E[j]) < 1e-11
        assert err(X.D[-j] - X.D[j].conj()) < 1e-12
        assert err(dag(sewW(X, X, j)) @ sewW(X, X, j) - np.eye(6)) < 1e-9
        for nu in range(6):   # both phonon gauges solve Newton's equations in real space
            for e in (X.e, X.ef):
                u = ph(j * np.arange(N))[:, None] * (e[j][:, nu] / X.rm)
                assert err(force(u).reshape(N, 6) + X.w2[j][nu] * X.rm**2 * u) < 1e-10
    assert err(dag(embed[4]) @ X.Dq[2] @ embed[1]) < 1e-9   # crystal momentum conservation
    for k, q in pairs:
        gA = X.g('A', X.c, X.e, k, q); gB = X.g('B', X.c, X.e, k + q, -q)
        worst['road'] = max(worst['road'], err(gA - X.g('B', X.c, X.e, k, q)))
        worst['herm'] = max(worst['herm'], err(dag(gA) - np.einsum('pab,pn->nab', gB, sewW(X, X, q))),
                            err(dag(X.g('A', X.c, X.ef, k, q)) - X.g('B', X.c, X.ef, k + q, -q)))
        naive = max(naive, err(dag(gA) - gB))
assert worst['road'] < TOL and worst['herm'] < TOL and naive > 1.0

for X, U, sgn in ((nos, UK, 1), (nos, UT, -1), (soc, UT, -1), (cen, UT, -1)):
    uni, rel = tr_error(X, X, U); assert uni < 1e-9 and rel < TOL; worst['tr'] = max(worst['tr'], rel)
    for k, q in pairs:
        assert err(X.g('B', X.c, X.e, -k - q, q) - sewB(X, X, U, k) @ tr(X.g('A', X.c, X.e, k, q))
                   @ dag(sewB(X, X, U, k + q))) < TOL
    for k in range(N):
        assert err(sewB(X, X, U, -k) - sgn * sewB(X, X, U, k).T) < 1e-9
        M = dag(sewB(X, X, U, k)) @ X.g('A', X.c, X.e, k, -2 * k)
        assert err(M - sgn * tr(M)) < TOL and err(M + sgn * tr(M)) > 0.1
assert min(tr_error(soc, soc, UK)) > 0.1 and min(tr_error(mag, mag, UT)) > 0.1
uni, rel = tr_error(mag, rev, UT); assert uni < 1e-9 and rel < TOL

# explicit gauges: cK (K, B=1), cH (half zone), cS (doublet, B=-i sigma_y)
cK, cH, cS, BH = [None] * N, [None] * N, [np.zeros((4, 4), complex) for _ in range(N)], [None] * N
for j in range(1, N // 2):
    cK[j] = np.kron(fixphase(np.linalg.eigh(nos.Hk[j][::2, ::2])[1]), I2); cK[-j] = cK[j].conj()
    cH[j] = fixphase(soc.c0[j]); cH[-j] = UT @ cH[j].conj(); BH[j], BH[-j] = np.eye(4), -np.eye(4)
for j in (0, N // 2):
    cK[j] = np.kron(np.linalg.eigh(nos.Hk[j][::2, ::2].real)[1], I2)
    cH[j] = soc.c0[j].copy(); cH[j][:, 1::2] = UT @ cH[j][:, 0::2].conj(); BH[j] = UT
for j in range(N):
    cS[j][0::2, 0::2] = fixphase(np.linalg.eigh(cen.Hk[j][::2, ::2])[1])
for j in range(N):
    cS[-j][:, 1::2] = UT @ cS[j][:, 0::2].conj()
for X, c in ((nos, cK), (soc, cH), (cen, cS)):
    assert max(err(dag(c[j]) @ X.Hk[j] @ c[j] - np.diag(X.E[j])) for j in range(N)) < 1e-10
for k, q in pairs:
    x = nos.g('A', cK, nos.ef, k, q)
    assert err(nos.g('B', cK, nos.ef, -k, -q) - x.conj()) < TOL
    assert err(nos.g('B', cK, nos.ef, -k - q, q) - tr(x)) < TOL
    assert err(soc.g('B', cH, soc.ef, -k, -q) - BH[(k + q) % N] @ soc.g('A', cH, soc.ef, k, q).conj() @ dag(BH[k])) < TOL
    x, y = cen.g('A', cS, cen.ef, k, q), cen.g('B', cS, cen.ef, -k, -q)
    assert err(y[:, 0::2, 0::2] - x[:, 1::2, 1::2].conj()) < TOL and err(y[:, 0::2, 1::2] + x[:, 1::2, 0::2].conj()) < TOL
    x = cen.g('A', cen.c, cen.ef, k, q)[:, :2, :2]; y = cen.g('B', cen.c, cen.ef, -k, -q)[:, :2, :2]
    assert err((abs(x)**2).sum((1, 2)) - (abs(y)**2).sum((1, 2))) < 1e-3   # meV^2
flip, flipb = err(cen.g('A', cS, cen.ef, 1, 2)[:, 1, 0]), err(cen.g('A', cS, cen.ef, 1, -2)[:, 1, 0])
keepb = err(cen.g('A', cS, cen.ef, 1, -2)[:, 0, 0])
assert flip > 1e-2 and flipb < TOL and keepb > 1e-2

# frozen phonons, highest mode, lowest band
nu, eta = 5, 0.01
def split(X, n):
    ev = np.linalg.eigvalsh(X.frozen(-2, nu, eta)); ev = ev[np.argsort(abs(ev - X.E[1][0]))[:n]]
    return 1e3 * (ev.max() - ev.min())
gK, gS = nos.g('B', cK, nos.ef, 1, -2)[nu], soc.g('B', cH, soc.ef, 1, -2)[nu]
assert abs(split(nos, 4) / (2 * eta * abs(gK[0, 0])) - 1) < 1e-3
assert split(soc, 2) < 1e-8 and err(np.diag(gS)) < TOL and abs(gS[1, 0]) > 1e-2
g0 = soc.g('B', soc.c, soc.ef, 0, 0)[nu][:2, :2]
lev = lambda x: np.linalg.eigvalsh(dag(embed[0]) @ soc.frozen(0, nu, x / 2) @ embed[0])[:2]
slope = 1e3 * (lev(eta) - lev(-eta)) / (2 * eta)
assert err(g0 - g0[0, 0].real * I2) < TOL and err(slope - g0[0, 0].real) < 1e-3
mp, mm = abs(mag.g('A', mag.c, mag.ef, 1, 2)[nu]), abs(mag.g('A', mag.c, mag.ef, -1, -2)[nu])
mr = abs(rev.g('B', rev.c, rev.ef, -1, -2)[nu])
kram = err(np.einsum('nii->ni', 1e3 * dag(UT @ mag.c[1].conj()) @ np.einsum(
    'xn,xab->nab', mag.ef[-2] / mag.rm[:, None] * mag.l[-2], mag.V['A'][1, N - 2]) @ mag.c[1]))
assert err(mp - mm) > 0.1 and err(mp - mr) < TOL and kram > 1e-2

z = lambda x: f"{x.real:+.4f} {x.imag:+.4f}i meV"
row = lambda v: " ".join(f"{x:.4f}" for x in v)
print(f"N = {N}, a = {a} A, tau_B = ({tau[1,0]}, {tau[1,1]}, 0) A")
print(f"bond lengths = {np.linalg.norm(tau[1]):.4f}, {np.linalg.norm(r0((1,0))-tau[1]):.4f} A")
print(f"t0 = {t0} eV, beta = {beta} 1/A, d0 = {d0} A, delta = {soc.delta} eV")
print(f"lamR = {soc.lamR} eV, lamI = {soc.lamI} eV, m_y = {my} eV")
print(f"masses = {par['mass']} amu (centrosymmetric variant: equal, delta = lamR = 0)")
print(f"springs = {[x[2] for x in springs]}, pinning {Kpin} eV/A^2, K_T/K_L = {ratioT}")
print(f"k unit 2pi/(Na) = {2*np.pi/(N*a):.4f} 1/A; labels below are j; mode 6 unless noted")
print("hw(q=2) meV:", row(soc.hw[2])); print("hw(q=-2) meV:", row(soc.hw[-2]))
print(f"sqrt(hbar/2w), mode 6, q=2: {soc.l[2][nu]:.5f} A amu^1/2")
for name, X, c in (("noSOC", nos, cK), ("SOC", soc, cH)):
    for j in (1, -1, 3):
        print(f"{name} E(k={j}) eV:", row(X.E[j]))
    m = 2 if X is nos else 1   # other orbital band, or the spin-split partner
    print(f"{name} g_11(1,2)       = {z(X.g('A', c, X.ef, 1, 2)[nu][0, 0])}")
    print(f"{name} g_{m+1}1(1,2)       = {z(X.g('A', c, X.ef, 1, 2)[nu][m, 0])}")
    print(f"{name} g_1{m+1}(3,-2)      = {z(X.g('B', c, X.ef, 3, -2)[nu][0, m])}")
    print(f"{name} g_{m+1}1(-1,-2)     = {z(X.g('B', c, X.ef, -1, -2)[nu][m, 0])}")
    print(f"{name} g_1{m+1}(-3,2)      = {z(X.g('B', c, X.ef, -3, 2)[nu][0, m])}")
    print(f"{name} g_{m+1}1(3,-4)      = {z(X.g('A', c, X.ef, 3, -4)[nu][m, 0])}")
    print(f"{name} g_{m+1}1(-3,4)      = {z(X.g('B', c, X.ef, -3, 4)[nu][m, 0])}")
print(f"noSOC g_11(1,-2) = {z(gK[0,0])}, modulus {abs(gK[0,0]):.4f} meV")
print(f"eta = {eta}: noSOC gap {split(nos,4):.5f} meV, 2 eta|g| = {2*eta*abs(gK[0,0]):.5f} meV")
print(f"SOC |g_11(1,-2)| = {abs(gS[0,0]):.1e} meV, frozen splitting {split(soc,2):.1e} meV")
print(f"SOC g_21(1,-2) = {z(gS[1,0])}"); print(f"SOC g_12(1,-2) = {z(gS[0,1])}")
print(f"SOC k=0,q=0: hw = {soc.hw[0][nu]:.4f} meV, g_11 = {g0[0,0].real:.4f}, g_22 = {g0[1,1].real:.4f} meV")
print(f"  |g_12| = {abs(g0[0,1]):.1e} meV, frozen slopes = {row(slope)} meV")
print("centro E(k=1) eV:", row(cen.E[1]))
print(f"centro max over modes, flip (1,2): {flip:.4f} meV, flip (1,-2): {flipb:.1e} meV")
print(f"centro max over modes, spin-conserving (1,-2): {keepb:.4f} meV")
print("mag E(k=1) eV:", row(mag.E[1])); print("mag E(k=-1) eV:", row(mag.E[-1]))
print(f"mag |g_11|: (1,2;m) {mp[0,0]:.4f}, (-1,-2;m) {mm[0,0]:.4f}, (-1,-2;-m) {mr[0,0]:.4f} meV")
print(f"mag max |<T psi|Delta|psi>| at q=-2k: {kram:.4f} meV")
print(f"max error road A-B {worst['road']:.1e}, hermiticity {worst['herm']:.1e}, TR {worst['tr']:.1e} meV")
print(f"hermiticity mismatch with W ignored in random phonon gauge: {naive:.2f} meV")
print("all good")
```

Printed output:

```
N = 10, a = 3.0 A, tau_B = (1.2, 1.0, 0) A
bond lengths = 1.5620, 2.0591 A
t0 = 1.0 eV, beta = 1.0 1/A, d0 = 1.8 A, delta = 0.5 eV
lamR = 0.3 eV, lamI = 0.1 eV, m_y = 0.2 eV
masses = [30.0, 60.0] amu (centrosymmetric variant: equal, delta = lamR = 0)
springs = [10.0, 6.0, 2.0, 2.0], pinning 1.0 eV/A^2, K_T/K_L = 0.2
k unit 2pi/(Na) = 0.2094 1/A; labels below are j; mode 6 unless noted
hw(q=2) meV: 13.7507 14.5780 20.9425 28.3600 40.1231 53.5091
hw(q=-2) meV: 13.7507 14.5780 20.9425 28.3600 40.1231 53.5091
sqrt(hbar/2w), mode 6, q=2: 0.19764 A amu^1/2
noSOC E(k=1) eV: -2.0098 -2.0098 2.0098 2.0098
noSOC E(k=-1) eV: -2.0098 -2.0098 2.0098 2.0098
noSOC E(k=3) eV: -1.3601 -1.3601 1.3601 1.3601
noSOC g_11(1,2)       = -32.5846 -3.8496i meV
noSOC g_31(1,2)       = -16.6567 -31.7555i meV
noSOC g_13(3,-2)      = -16.6567 +31.7555i meV
noSOC g_31(-1,-2)     = -16.6567 +31.7555i meV
noSOC g_13(-3,2)      = -16.6567 -31.7555i meV
noSOC g_31(3,-4)      = -22.5905 -12.1979i meV
noSOC g_31(-3,4)      = -22.5905 +12.1979i meV
SOC E(k=1) eV: -2.1701 -1.9174 1.8817 2.2058
SOC E(k=-1) eV: -2.1701 -1.9174 1.8817 2.2058
SOC E(k=3) eV: -1.7207 -1.0947 1.0374 1.7779
SOC g_11(1,2)       = -33.1157 -4.7872i meV
SOC g_21(1,2)       = +1.7604 +0.4850i meV
SOC g_12(3,-2)      = +1.7604 -0.4850i meV
SOC g_21(-1,-2)     = +1.7604 -0.4850i meV
SOC g_12(-3,2)      = +1.7604 +0.4850i meV
SOC g_21(3,-4)      = -41.6634 +6.6318i meV
SOC g_21(-3,4)      = +41.6634 +6.6318i meV
noSOC g_11(1,-2) = -30.7761 +5.0495i meV, modulus 31.1876 meV
eta = 0.01: noSOC gap 0.62375 meV, 2 eta|g| = 0.62375 meV
SOC |g_11(1,-2)| = 1.4e-15 meV, frozen splitting 4.4e-13 meV
SOC g_21(1,-2) = -32.2029 +4.9782i meV
SOC g_12(1,-2) = +32.2029 -4.9782i meV
SOC k=0,q=0: hw = 51.9372 meV, g_11 = -32.5450, g_22 = -32.5450 meV
  |g_12| = 7.9e-15 meV, frozen slopes = -32.5450 -32.5450 meV
centro E(k=1) eV: -1.9496 -1.9496 1.9496 1.9496
centro max over modes, flip (1,2): 3.3807 meV, flip (1,-2): 8.1e-17 meV
centro max over modes, spin-conserving (1,-2): 57.7853 meV
mag E(k=1) eV: -2.5472 -1.5490 1.5118 2.5844
mag E(k=-1) eV: -2.3011 -1.7876 1.8254 2.2633
mag |g_11|: (1,2;m) 39.7387, (-1,-2;m) 24.8522, (-1,-2;-m) 39.7387 meV
mag max |<T psi|Delta|psi>| at q=-2k: 0.8204 meV
max error road A-B 1.4e-07, hermiticity 1.4e-07, TR 1.2e-07 meV
hermiticity mismatch with W ignored in random phonon gauge: 141.76 meV
all good
```
